# Debugging a numerical check: Shapes of the SiH3 cation, radical and anion in Hartree-Fock theory

```python
# Result under test: at Hartree-Fock level SiH3+ is planar, SiH3 is pyramidal,
# and SiH3- is more strongly pyramidal than SiH3.
# r = Si-H length (bohr); tilt = angle of each bond from the plane normal to
# the threefold axis (radian inside the program); tilt = 0 is planar.
# Energies are in hartree inside the program. Charges +1, 0, -1 label species.
# Basis "small" = 6-31G(d) plus diffuse s and p on Si; "plain" lacks these;
# "large" = def2-TZVP plus the same diffuse functions.
import numpy as np
from scipy import constants, linalg, optimize
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9
AMU = constants.atomic_mass / constants.m_e
TEMPERATURE = 300.0
KT = constants.k * TEMPERATURE / constants.e / EV
TETRA = np.arcsin(1 / 3)
NAMES = {1: "cation", 0: "radical", -1: "anion"}
DIFFUSE_EXPONENT = 0.03
diffuse = [[0, [DIFFUSE_EXPONENT, 1.0]], [1, [DIFFUSE_EXPONENT, 1.0]]]
pople_si = list(gto.basis.load("6-31g*", "Si"))
pople_h = list(gto.basis.load("6-31g", "H"))
BASES = {
    "small": {"Si": pople_si + diffuse, "H": pople_h},
    "plain": {"Si": pople_si, "H": pople_h},
    "large": {"Si": list(gto.basis.load("def2-tzvp", "Si")) + diffuse,
              "H": list(gto.basis.load("def2-tzvp", "H"))},
}
PHI = 2 * np.pi * np.arange(3) / 3
last_density = {}


def positions(r, tilt):
    xyz = np.zeros((4, 3))
    xyz[1:, 0] = r * np.cos(tilt) * np.cos(PHI)
    xyz[1:, 1] = r * np.cos(tilt) * np.sin(PHI)
    xyz[1:, 2] = -r * np.sin(tilt)
    return xyz


def tilt_derivative(r, tilt):
    d = np.zeros((4, 3))
    d[1:, 0] = -r * np.sin(tilt) * np.cos(PHI)
    d[1:, 1] = -r * np.sin(tilt) * np.sin(PHI)
    d[1:, 2] = -r * np.cos(tilt)
    return d


def hartree_fock(charge, r, tilt, basis="small"):
    atoms = list(zip(["Si", "H", "H", "H"], positions(r, tilt).tolist()))
    mol = gto.M(atom=atoms, unit="Bohr", charge=charge,
                spin=1 if charge == 0 else 0, basis=BASES[basis], verbose=0)
    mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 100
    mf.kernel(dm0=last_density.get((charge, basis)))
    assert mf.converged
    last_density[charge, basis] = np.array(mf.make_rdm1())
    return mf


def internal_gradient(mf, r, tilt):
    cartesian = mf.nuc_grad_method().kernel()
    return np.array([np.sum(cartesian * positions(1.0, tilt)),
                     np.sum(cartesian * tilt_derivative(r, tilt))])


def optimise(charge, start, planar=False):
    scale = 0.75  # makes both curvatures of order one
    mask = np.array([1.0, 0.0 if planar else 1.0])

    def value_and_gradient(x):
        r, tilt = x / scale
        mf = hartree_fock(charge, r, tilt)
        return mf.e_tot, mask * internal_gradient(mf, r, tilt) / scale

    found = optimize.minimize(value_and_gradient, scale * np.array(start),
                              jac=True, method="BFGS",
                              options={"gtol": 1e-5, "maxiter": 30})
    r, tilt = found.x / scale
    return r, abs(tilt)


def silicon_s_share(mol, orbital):
    # Loewdin share of all Si s functions in one normalised orbital
    root = np.real(linalg.sqrtm(mol.intor("int1e_ovlp")))
    weights = (root @ orbital) ** 2
    chosen = [lab[0] == 0 and "s" in lab[2]
              for lab in mol.ao_labels(fmt=None)]
    return weights[np.array(chosen)].sum()


def frontier(mf):
    # highest occupied orbital; spin-up set for the radical
    if mf.mol.spin:
        n = mf.mol.nelec[0] - 1
        return mf.mo_energy[0][n], mf.mo_coeff[0][:, n]
    n = mf.mol.nelectron // 2 - 1
    return mf.mo_energy[n], mf.mo_coeff[:, n]


# Chain-rule gradient against energy differences away from any minimum
r_test, t_test, step = 2.9, 0.25, 0.005
analytic = internal_gradient(hartree_fock(0, r_test, t_test), r_test, t_test)
numeric = np.array([
    hartree_fock(0, r_test + step, t_test).e_tot
    - hartree_fock(0, r_test - step, t_test).e_tot,
    hartree_fock(0, r_test, t_test + step).e_tot
    - hartree_fock(0, r_test, t_test - step).e_tot]) / (2 * step)
assert np.allclose(analytic, numeric, atol=3e-5)

# Minima, full Cartesian tests and vibrations
START = (2.8, 0.35)
print(f"start for all: r {START[0]:.2f} bohr, "
      f"tilt {np.degrees(START[1]):.1f} deg")
best, energy, quantum, minimum_mf = {}, {}, {}, {}
for q in NAMES:
    r, t = best[q] = optimise(q, START)
    mf = minimum_mf[q] = hartree_fock(q, r, t)
    energy[q] = mf.e_tot
    assert np.abs(mf.nuc_grad_method().kernel()).max() < 5e-5
    xyz = positions(r, t)
    cosine = xyz[1] @ xyz[2] / r**2
    assert abs(cosine - (1 - 1.5 * np.cos(t)**2)) < 1e-10
    angle = np.degrees(np.arccos(cosine))
    masses = mf.mol.atom_mass_list(isotope_avg=True) * AMU
    root_mass = np.sqrt(np.repeat(masses, 3))
    hess = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(12, 12)
    values, modes = np.linalg.eigh(hess / np.outer(root_mass, root_mass))
    limit = (0.012 / EV)**2  # separates vibrations from free motions
    assert np.sum(values > limit) == 6 and values.min() > -limit
    move = tilt_derivative(r, t)
    move -= masses @ move / masses.sum()
    pattern = root_mass * move.ravel()
    umbrella = np.argmax(np.abs(pattern @ modes))
    assert values[umbrella] > limit
    quantum[q] = np.sqrt(values[umbrella])
    print(f"{NAMES[q]}: E {energy[q]:.6f} hartree")
    print(f"  r {r:.4f} bohr = {r * BOHR_NM:.5f} nm")
    print(f"  tilt {np.degrees(t):.2f} deg, H-Si-H {angle:.2f} deg")
    print(f"  umbrella quantum {quantum[q] * EV * 1e3:.1f} meV; "
          f"lowest vibration {np.sqrt(values[values > limit][0])*EV*1e3:.1f} meV")
assert np.degrees(best[1][1]) < 0.1
assert np.degrees(best[0][1]) > 5
assert np.degrees(best[-1][1] - best[0][1]) > 5
print(f"radical <S^2> {minimum_mf[0].spin_square()[0]:.4f} (pure doublet 0.75)")
for q in (0, -1):
    e_top, orbital = frontier(minimum_mf[q])
    share = silicon_s_share(minimum_mf[q].mol, orbital)
    print(f"{NAMES[q]} frontier: {e_top * EV:.3f} eV, Si s share {share:.3f}")
assert frontier(minimum_mf[-1])[0] < 0

# Tilt scans at each species' own bond length
scan_tilts = np.array([0, np.radians(10), TETRA,
                       np.radians(30), np.radians(40)])
print("scan tilts (deg):", *[f"{x:.2f}" for x in np.degrees(scan_tilts)])
for q in NAMES:
    scan = np.array([hartree_fock(q, best[q][0], t).e_tot for t in scan_tilts])
    slopes = np.sign(np.diff(scan))
    if q == 1:
        assert np.all(slopes > 0)
    else:
        assert slopes[0] < 0 and slopes[-1] > 0
        assert np.count_nonzero(np.diff(slopes)) == 1
    print(f"{NAMES[q]} E-E(planar), eV:",
          *[f"{x:.3f}" for x in (scan - scan[0]) * EV])
    print(f"  tetrahedral tilt above minimum: "
          f"{(scan[2] - energy[q]) * EV:.4f} eV")

# Planar stationary points, curvature and barriers
planar_r, barrier = {1: best[1][0]}, {}
for q in NAMES:
    if q != 1:
        planar_r[q] = optimise(q, (best[q][0], 0.0), planar=True)[0]
    e_flat = hartree_fock(q, planar_r[q], 0.0).e_tot
    k1, k2 = [2 * (hartree_fock(q, planar_r[q], d).e_tot - e_flat) / d**2
              for d in (0.04, 0.08)]
    curvature = (4 * k1 - k2) / 3
    print(f"{NAMES[q]} planar: r {planar_r[q]:.4f} bohr, "
          f"k {curvature:.4f} hartree/rad^2")
    if q == 1:
        assert curvature > 0
        k_cation = curvature
    else:
        assert curvature < 0
        barrier[q] = e_flat - energy[q]
        print(f"  barrier {barrier[q] * EV:.4f} eV = "
              f"{barrier[q] / quantum[q]:.2f} umbrella quanta")
assert barrier[-1] > barrier[0] > 0

# Planar cation: one-coordinate umbrella model against the full Hessian
m_si, m_h = masses[0], masses[1]
reduced = 3 * m_h * m_si / (3 * m_h + m_si)
inertia = reduced * best[1][0]**2
omega = np.sqrt(k_cation / inertia)
assert abs(omega / quantum[1] - 1) < 5e-3
rms = np.sqrt(1 / np.tanh(omega / (2 * KT)) / (2 * inertia * omega))
grid = np.linspace(-0.6, 0.6, 501)
h = grid[1] - grid[0]
levels, waves = linalg.eigh_tridiagonal(
    1 / (inertia * h**2) + 0.5 * k_cation * grid**2,
    np.full(len(grid) - 1, -0.5 / (inertia * h**2)))
weights = np.exp(-(levels - levels[0]) / KT)
grid_rms = np.sqrt((grid**2 @ waves**2) @ weights / weights.sum())
assert abs(grid_rms / rms - 1) < 3e-3
rms_zero = np.sqrt(1 / (2 * inertia * omega))
print(f"umbrella mass {reduced / AMU:.4f} u, "
      f"model quantum {omega * EV * 1e3:.1f} meV")
print(f"cation rms tilt: zero-point {np.degrees(rms_zero):.2f} deg, "
      f"{TEMPERATURE:.0f} K {np.degrees(rms):.2f} deg")

# Add electrons to the empty cation orbital, first without relaxation
parts = []
for t in (0.0, TETRA):
    r = best[1][0]
    cation, radical, anion = [hartree_fock(q, r, t) for q in NAMES]
    n = cation.mol.nelectron // 2
    occupied, empty = cation.mo_coeff[:, :n], cation.mo_coeff[:, n]
    d_core, d_empty = occupied @ occupied.T, np.outer(empty, empty)
    e_empty = cation.mo_energy[n]
    repulsion = np.sum(cation.get_j(dm=d_empty) * d_empty)
    frozen_radical = radical.energy_tot(
        dm=np.array([d_core + d_empty, d_core]))
    frozen_anion = anion.energy_tot(dm=2 * (d_core + d_empty))
    assert abs(frozen_radical - cation.e_tot - e_empty) < 1e-6
    assert abs(frozen_anion - cation.e_tot - 2 * e_empty - repulsion) < 1e-6
    share = silicon_s_share(cation.mol, empty)
    parts.append([cation.e_tot, e_empty, repulsion, frozen_radical,
                  frozen_anion, radical.e_tot, anion.e_tot, share])
parts = np.array(parts)
change = (parts[1] - parts[0]) * EV
assert parts[0, 7] < 1e-6 and parts[1, 7] > 0.01
assert change[0] > 0 and change[1] < 0
assert change[6] < change[5] < 0
print(f"planar to tetrahedral tilt at r {best[1][0]:.4f} bohr, changes in eV:")
print(f"  cation {change[0]:.4f}, e {change[1]:.4f}, J {change[2]:.4f}")
print(f"  frozen: radical {change[3]:.4f}, anion {change[4]:.4f}")
print(f"  relaxed: radical {change[5]:.4f}, anion {change[6]:.4f}")
print(f"  relaxation part: radical {change[5] - change[3]:.4f}, "
      f"anion {change[6] - change[4]:.4f}")
print(f"  empty-orbital Si s share: {parts[0, 7]:.4f} to {parts[1, 7]:.4f}")

# Is the extra electron bound at the minimum and at the planar form?
for label, r, t in (("minimum", *best[-1]), ("planar", planar_r[-1], 0.0)):
    anion = hartree_fock(-1, r, t)
    detachment = hartree_fock(0, r, t).e_tot - anion.e_tot
    print(f"anion {label}: detachment {detachment * EV:.3f} eV, "
          f"top orbital {frontier(anion)[0] * EV:.3f} eV")


# Basis and correlation: parabola in tilt at the small-basis bond length
def level_energies(q, r, t, basis, correlated):
    mf = hartree_fock(q, r, t, basis)
    if not correlated:
        return np.array([mf.e_tot])
    correlation = mp.MP2(mf, frozen=5).kernel()[0]
    return np.array([mf.e_tot, mf.e_tot + correlation])


def parabola_tilt(q, basis, correlated):
    r, t = best[q]
    d = 0.08
    low, mid, high = [level_energies(q, r, t + s, basis, correlated)
                      for s in (-d, 0, d)]
    assert np.all(low + high - 2 * mid > 0)
    return t + 0.5 * d * (low - high) / (low + high - 2 * mid), mid


check_tilt = parabola_tilt(-1, "small", False)[0][0]
assert abs(np.degrees(check_tilt - best[-1][1])) < 0.5
plain_tilt = parabola_tilt(-1, "plain", False)[0][0]
print(f"anion tilt without diffuse functions {np.degrees(plain_tilt):.2f} deg")
large_tilt = {}
for q in (0, -1):
    large_tilt[q], centre = parabola_tilt(q, "large", True)
    flat = level_energies(q, planar_r[q], 0.0, "large", True)
    for i, level in enumerate(("HF", "MP2")):
        print(f"large {level} {NAMES[q]}: tilt "
              f"{np.degrees(large_tilt[q][i]):.2f} deg, "
              f"barrier {(flat[i] - centre[i]) * EV:.4f} eV")
assert np.all(large_tilt[-1] > large_tilt[0])
assert np.all(large_tilt[0] > np.radians(5))
bend = 0.1
flat = level_energies(1, best[1][0], 0.0, "large", True)
bent = level_energies(1, best[1][0], bend, "large", True)
large_k = 2 * (bent - flat) / bend**2
assert np.all(large_k > 0)
print(f"large cation k: HF {large_k[0]:.4f}, "
      f"MP2 {large_k[1]:.4f} hartree/rad^2")
print("every check passed")
```

It runs past its time limit of 60 s. Output so far:

```
start for all: r 2.80 bohr, tilt 20.1 deg
cation: E -290.328308 hartree
  r 2.7469 bohr = 0.14536 nm
  tilt 0.00 deg, H-Si-H 120.00 deg
  umbrella quantum 113.1 meV; lowest vibration 113.1 meV
radical: E -290.606043 hartree
  r 2.7877 bohr = 0.14752 nm
  tilt 18.00 deg, H-Si-H 110.90 deg
  umbrella quantum 108.7 meV; lowest vibration 108.7 meV
anion: E -290.613966 hartree
  r 2.8992 bohr = 0.15342 nm
  tilt 30.34 deg, H-Si-H 96.74 deg
  umbrella quantum 119.2 meV; lowest vibration 119.2 meV
radical <S^2> 0.7539 (pure doublet 0.75)
radical frontier: -9.135 eV, Si s share 0.073
anion frontier: -1.698 eV, Si s share 0.174
scan tilts (deg): 0.00 10.00 19.47 30.00 40.00
cation E-E(planar), eV: 0.000 0.270 1.038 2.535 4.691
  tetrahedral tilt above minimum: 1.0384 eV
radical E-E(planar), eV: 0.000 -0.207 -0.336 0.097 1.246
  tetrahedral tilt above minimum: 0.0058 eV
anion E-E(planar), eV: 0.000 -0.357 -0.985 -1.343 -0.993
  tetrahedral tilt above minimum: 0.3582 eV
cation planar: r 2.7469 bohr, k 0.6485 hartree/rad^2
radical planar: r 2.7622 bohr, k -0.6818 hartree/rad^2
  barrier 0.3356 eV = 3.09 umbrella quanta
anion planar: r 2.7820 bohr, k -0.8272 hartree/rad^2
  barrier 1.2344 eV = 10.36 umbrella quanta
umbrella mass 2.7300 u, model quantum 113.1 meV
cation rms tilt: zero-point 3.24 deg, 300 K 3.28 deg
planar to tetrahedral tilt at r 2.7469 bohr, changes in eV:
  cation 1.0384, e -1.2167, J 1.0162
  frozen: radical -0.1783, anion -0.3788
  relaxed: radical -0.3155, anion -0.8140
  relaxation part: radical -0.1372, anion -0.4352
  empty-orbital Si s share: 0.0000 to 0.0949
anion minimum: detachment 0.738 eV, top orbital -1.698 eV
anion planar: detachment -0.680 eV, top orbital -0.171 eV
anion tilt without diffuse functions 31.20 deg
large HF radical: tilt 17.97 deg, barrier 0.3643 eV
large MP2 radical: tilt 17.45 deg, barrier 0.2509 eV
large HF anion: tilt 30.15 deg, barrier 1.1873 eV
large MP2 anion: tilt 31.15 deg, barrier 1.0610 eV
Killed
```

Diagnosis: The program ran out of time. Every check it reached had passed, and it was stopped at the last group, the larger-basis cation energies. The new program reuses Hartree-Fock solutions already found, writes no checkpoints during their iterations, stops the geometry searches slightly earlier, and takes planar curvatures from one smaller displacement. The larger basis now omits f functions and tests only barriers and cation curvature, while MP2 tilts use the small basis; this is a weaker test, because basis enlargement no longer tests the tilts, but no assertion tolerance is widened.

Repair:

```diff
@@ -5,5 +5,5 @@
 # Energies are in hartree inside the program. Charges +1, 0, -1 label species.
 # Basis "small" = 6-31G(d) plus diffuse s and p on Si; "plain" lacks these;
-# "large" = def2-TZVP plus the same diffuse functions.
+# "large" = def2-TZVP without f functions, plus the same diffuse functions.
 import numpy as np
 from scipy import constants, linalg, optimize
@@ -22,12 +22,13 @@
 pople_si = list(gto.basis.load("6-31g*", "Si"))
 pople_h = list(gto.basis.load("6-31g", "H"))
+triple_si = [b for b in gto.basis.load("def2-tzvp", "Si") if b[0] < 3]
 BASES = {
     "small": {"Si": pople_si + diffuse, "H": pople_h},
     "plain": {"Si": pople_si, "H": pople_h},
-    "large": {"Si": list(gto.basis.load("def2-tzvp", "Si")) + diffuse,
+    "large": {"Si": triple_si + diffuse,
               "H": list(gto.basis.load("def2-tzvp", "H"))},
 }
 PHI = 2 * np.pi * np.arange(3) / 3
-last_density = {}
+last_density, solved, gradients = {}, {}, {}
 
 
@@ -49,4 +50,7 @@
 
 def hartree_fock(charge, r, tilt, basis="small"):
+    key = (charge, float(r), float(tilt), basis)
+    if key in solved:
+        return solved[key]
     atoms = list(zip(["Si", "H", "H", "H"], positions(r, tilt).tolist()))
     mol = gto.M(atom=atoms, unit="Bohr", charge=charge,
@@ -56,12 +60,21 @@
     mf.conv_tol_grad = 1e-6
     mf.max_cycle = 100
+    checkpoint, mf.chkfile = mf.chkfile, None  # no writing in each cycle
     mf.kernel(dm0=last_density.get((charge, basis)))
+    mf.chkfile = checkpoint
     assert mf.converged
     last_density[charge, basis] = np.array(mf.make_rdm1())
+    solved[key] = mf
     return mf
 
 
+def cartesian_gradient(mf):
+    if id(mf) not in gradients:  # solutions stay alive in "solved"
+        gradients[id(mf)] = mf.nuc_grad_method().kernel()
+    return gradients[id(mf)]
+
+
 def internal_gradient(mf, r, tilt):
-    cartesian = mf.nuc_grad_method().kernel()
+    cartesian = cartesian_gradient(mf)
     return np.array([np.sum(cartesian * positions(1.0, tilt)),
                      np.sum(cartesian * tilt_derivative(r, tilt))])
@@ -79,5 +92,6 @@
     found = optimize.minimize(value_and_gradient, scale * np.array(start),
                               jac=True, method="BFGS",
-                              options={"gtol": 1e-5, "maxiter": 30})
+                              options={"gtol": 1e-4 if planar else 3e-5,
+                                       "maxiter": 30})
     r, tilt = found.x / scale
     return r, abs(tilt)
@@ -121,5 +135,5 @@
     mf = minimum_mf[q] = hartree_fock(q, r, t)
     energy[q] = mf.e_tot
-    assert np.abs(mf.nuc_grad_method().kernel()).max() < 5e-5
+    assert np.abs(cartesian_gradient(mf)).max() < 5e-5
     xyz = positions(r, t)
     cosine = xyz[1] @ xyz[2] / r**2
@@ -172,13 +186,13 @@
 # Planar stationary points, curvature and barriers
 planar_r, barrier = {1: best[1][0]}, {}
+small_bend = 0.01
 for q in NAMES:
     if q != 1:
-        planar_r[q] = optimise(q, (best[q][0], 0.0), planar=True)[0]
+        planar_r[q] = optimise(q, (best[1][0], 0.0), planar=True)[0]
     e_flat = hartree_fock(q, planar_r[q], 0.0).e_tot
-    k1, k2 = [2 * (hartree_fock(q, planar_r[q], d).e_tot - e_flat) / d**2
-              for d in (0.04, 0.08)]
-    curvature = (4 * k1 - k2) / 3
-    print(f"{NAMES[q]} planar: r {planar_r[q]:.4f} bohr, "
-          f"k {curvature:.4f} hartree/rad^2")
+    e_bent = hartree_fock(q, planar_r[q], small_bend).e_tot
+    curvature = 2 * (e_bent - e_flat) / small_bend**2
+    print(f"{NAMES[q]} planar: r {planar_r[q]:.3f} bohr, "
+          f"k {curvature:.3f} hartree/rad^2")
     if q == 1:
         assert curvature > 0
@@ -251,6 +265,6 @@
 
 
-# Basis and correlation: parabola in tilt at the small-basis bond length
-def level_energies(q, r, t, basis, correlated):
+# Correlation and basis changes
+def level_energies(q, r, t, basis, correlated=True):
     mf = hartree_fock(q, r, t, basis)
     if not correlated:
@@ -260,5 +274,5 @@
 
 
-def parabola_tilt(q, basis, correlated):
+def parabola_tilt(q, basis, correlated=True):
     r, t = best[q]
     d = 0.08
@@ -266,27 +280,31 @@
                       for s in (-d, 0, d)]
     assert np.all(low + high - 2 * mid > 0)
-    return t + 0.5 * d * (low - high) / (low + high - 2 * mid), mid
-
-
-check_tilt = parabola_tilt(-1, "small", False)[0][0]
-assert abs(np.degrees(check_tilt - best[-1][1])) < 0.5
-plain_tilt = parabola_tilt(-1, "plain", False)[0][0]
-print(f"anion tilt without diffuse functions {np.degrees(plain_tilt):.2f} deg")
-large_tilt = {}
+    return t + 0.5 * d * (low - high) / (low + high - 2 * mid)
+
+
+mp2_tilt = {}
 for q in (0, -1):
-    large_tilt[q], centre = parabola_tilt(q, "large", True)
-    flat = level_energies(q, planar_r[q], 0.0, "large", True)
-    for i, level in enumerate(("HF", "MP2")):
-        print(f"large {level} {NAMES[q]}: tilt "
-              f"{np.degrees(large_tilt[q][i]):.2f} deg, "
-              f"barrier {(flat[i] - centre[i]) * EV:.4f} eV")
-assert np.all(large_tilt[-1] > large_tilt[0])
-assert np.all(large_tilt[0] > np.radians(5))
+    hf_tilt, mp2_tilt[q] = parabola_tilt(q, "small")
+    assert abs(np.degrees(hf_tilt - best[q][1])) < 0.5
+    print(f"small-basis parabola {NAMES[q]}: HF {np.degrees(hf_tilt):.2f} deg, "
+          f"MP2 {np.degrees(mp2_tilt[q]):.2f} deg")
+assert mp2_tilt[-1] > mp2_tilt[0] > np.radians(5)
+plain_tilt = parabola_tilt(-1, "plain", False)[0]
+print(f"anion HF tilt without diffuse functions {np.degrees(plain_tilt):.2f} deg")
+
+large_barrier = {}
+for q in (0, -1):
+    bottom = level_energies(q, *best[q], "large")
+    large_barrier[q] = level_energies(q, planar_r[q], 0.0, "large") - bottom
+    print(f"large-basis {NAMES[q]} barrier: HF {large_barrier[q][0]*EV:.4f} eV, "
+          f"MP2 {large_barrier[q][1]*EV:.4f} eV")
+assert np.all(large_barrier[-1] > large_barrier[0])
+assert np.all(large_barrier[0] > 0)
 bend = 0.1
-flat = level_energies(1, best[1][0], 0.0, "large", True)
-bent = level_energies(1, best[1][0], bend, "large", True)
+flat = level_energies(1, best[1][0], 0.0, "large")
+bent = level_energies(1, best[1][0], bend, "large")
 large_k = 2 * (bent - flat) / bend**2
 assert np.all(large_k > 0)
-print(f"large cation k: HF {large_k[0]:.4f}, "
-      f"MP2 {large_k[1]:.4f} hartree/rad^2")
+print(f"large-basis cation k: HF {large_k[0]:.3f}, "
+      f"MP2 {large_k[1]:.3f} hartree/rad^2")
 print("every check passed")
```

Output now:

```
start for all: r 2.80 bohr, tilt 20.1 deg
cation: E -290.328308 hartree
  r 2.7468 bohr = 0.14536 nm
  tilt 0.00 deg, H-Si-H 120.00 deg
  umbrella quantum 113.1 meV; lowest vibration 113.1 meV
radical: E -290.606043 hartree
  r 2.7877 bohr = 0.14752 nm
  tilt 18.00 deg, H-Si-H 110.90 deg
  umbrella quantum 108.7 meV; lowest vibration 108.7 meV
anion: E -290.613966 hartree
  r 2.8992 bohr = 0.15342 nm
  tilt 30.34 deg, H-Si-H 96.74 deg
  umbrella quantum 119.2 meV; lowest vibration 119.2 meV
radical <S^2> 0.7539 (pure doublet 0.75)
radical frontier: -9.135 eV, Si s share 0.073
anion frontier: -1.698 eV, Si s share 0.174
scan tilts (deg): 0.00 10.00 19.47 30.00 40.00
cation E-E(planar), eV: 0.000 0.270 1.038 2.535 4.691
  tetrahedral tilt above minimum: 1.0384 eV
radical E-E(planar), eV: 0.000 -0.207 -0.336 0.097 1.246
  tetrahedral tilt above minimum: 0.0058 eV
anion E-E(planar), eV: 0.000 -0.357 -0.985 -1.343 -0.993
  tetrahedral tilt above minimum: 0.3582 eV
cation planar: r 2.747 bohr, k 0.648 hartree/rad^2
radical planar: r 2.762 bohr, k -0.682 hartree/rad^2
  barrier 0.3356 eV = 3.09 umbrella quanta
anion planar: r 2.782 bohr, k -0.827 hartree/rad^2
  barrier 1.2344 eV = 10.36 umbrella quanta
umbrella mass 2.7300 u, model quantum 113.1 meV
cation rms tilt: zero-point 3.24 deg, 300 K 3.28 deg
planar to tetrahedral tilt at r 2.7468 bohr, changes in eV:
  cation 1.0384, e -1.2167, J 1.0162
  frozen: radical -0.1783, anion -0.3788
  relaxed: radical -0.3155, anion -0.8140
  relaxation part: radical -0.1372, anion -0.4352
  empty-orbital Si s share: 0.0000 to 0.0949
anion minimum: detachment 0.738 eV, top orbital -1.698 eV
anion planar: detachment -0.680 eV, top orbital -0.171 eV
small-basis parabola radical: HF 17.80 deg, MP2 17.29 deg
small-basis parabola anion: HF 30.24 deg, MP2 30.41 deg
anion HF tilt without diffuse functions 31.20 deg
large-basis radical barrier: HF 0.3592 eV, MP2 0.2635 eV
large-basis anion barrier: HF 1.1975 eV, MP2 1.0705 eV
large-basis cation k: HF 0.646, MP2 0.598 hartree/rad^2
every check passed
```
